# Inferring film stress from the height of a straight buckle: test program

```python
"""Stress inferred from a straight, clamped thin-film buckle.

Result under test: sigma = sigma_c*(1 + 3/4*(height/thickness)**2),
sigma_c = pi**2/12 * modulus * (thickness/half_width)**2.
sigma: transverse compression in the attached film (positive number);
sigma_c: mean transverse compression left inside the buckle;
modulus: plane-strain modulus E/(1-nu**2).
Scaled quantities: x/half_width, deflection/thickness, and stress divided
by modulus*(thickness/half_width)**2.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.constants import micro, giga, mega
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe

height, half_width, thickness = 1.0*micro, 10.0*micro, 0.2*micro
modulus = 140.0*giga
young_rough, nu = 130.0*giga, 0.36       # rough bulk vanadium values
mismatch_rough, heating = 6e-6, 100.0    # rough expansion mismatch 1/K; K


def critical_stress(b, h):
    return np.pi**2/12*modulus*(h/b)**2


def inferred_stress(w, b, h):
    return critical_stress(b, h)*(1 + 0.75*(w/h)**2)


sigma_c = critical_stress(half_width, thickness)
sigma = inferred_stress(height, half_width, thickness)
stress_unit = modulus*(thickness/half_width)**2
ratio = height/thickness

# Odd number of Gauss points, so the middle point is the buckle centre.
x, weight = leggauss(81)
centre = len(x)//2
legendre = legvander(x, 60)


def basis(n_deflection, n_inplane):
    """Clamped deflections (value, slope, curvature); in-plane fields."""
    n = np.arange(2, n_deflection + 2)
    P = legendre
    curvature = P[:, n]
    slope = (P[:, n+1] - P[:, n-1])/(2*n + 1)
    value = ((P[:, n+2] - P[:, n])/(2*n + 3)
             - (P[:, n] - P[:, n-2])/(2*n - 1))/(2*n + 1)
    j = np.arange(1, n_inplane + 1)
    inplane = (P[:, j+1] - P[:, j-1])/(2*j + 1)
    return value, slope, curvature, inplane, P[:, j]


def gram(a, b, factor=1.0):
    return a.T @ ((weight*factor)[:, None]*b)


def equilibrium(load):
    """Stationary energy with deflection and in-plane motion both unknown."""
    f0, f1, f2, g0, g1 = basis(12, 24)
    nf = f0.shape[1]
    a = np.zeros(nf)
    a[0] = 6.0/f0[centre, 0]             # start well above the answer
    c = np.linalg.solve(gram(g1, g1), -g1.T @ (weight*(f1 @ a)**2/2))
    for _ in range(60):
        slope = f1 @ a
        membrane = -load + g1 @ c + slope**2/2
        strain_rows = np.hstack([slope[:, None]*f1, g1])
        gradient = strain_rows.T @ (weight*membrane)
        gradient[:nf] += f2.T @ (weight*(f2 @ a))/12
        hessian = gram(strain_rows, strain_rows)
        hessian[:nf, :nf] += gram(f2, f2)/12 + gram(f1, f1, membrane)
        step = np.linalg.solve(hessian, -gradient)
        a, c = a + step[:nf], c + step[nf:]
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise AssertionError("equilibrium iteration did not converge")
    membrane = -load + g1 @ c + (f1 @ a)**2/2
    return (f0 @ a)[centre], (f2 @ a)[centre], membrane


# Test 1: the inferred stress must reproduce the measured height.
peak, centre_curvature, membrane = equilibrium(sigma/stress_unit)
assert abs(peak - ratio) < 1e-5*ratio
assert np.max(np.abs(membrane + sigma_c/stress_unit)) < 1e-4
bending = modulus*thickness*np.pi**2*height/(4*half_width**2)
bending_numeric = (modulus*thickness/2*abs(centre_curvature)
                   * thickness/half_width**2)
assert abs(bending/bending_numeric - 1) < 1e-4
# A second load, away from the example.
other_peak, _, _ = equilibrium(10.0)
other_stress = inferred_stress(other_peak*thickness, half_width, thickness)
assert abs(other_stress/stress_unit - 10.0) < 1e-4

# Test 2: logarithmic sensitivities by central differences.
arguments = np.array([height, half_width, thickness])
sensitivity = []
for i in range(3):
    up, down = arguments.copy(), arguments.copy()
    up[i] *= 1 + 1e-5
    down[i] *= 1 - 1e-5
    sensitivity.append((np.log(inferred_stress(*up))
                        - np.log(inferred_stress(*down)))/2e-5)
expected = [2*(1 - sigma_c/sigma), -2.0, 2*sigma_c/sigma]
assert np.allclose(sensitivity, expected, atol=1e-6)


# Finite slope: extensible-film estimate from the clamped elastica.
def elastica_stress(w):
    def misfit(k):
        return 2*k/(2*ellipe(k*k) - ellipk(k*k)) - w/half_width
    k = brentq(misfit, 1e-8, 0.5)
    wave = 2*(2*ellipe(k*k) - ellipk(k*k))/half_width
    arc = 4*ellipk(k*k)/wave
    return (modulus*(arc/(2*half_width) - 1)
            + modulus*thickness**2/12*wave**2)


sigma_elastica = elastica_stress(height)
assert abs(sigma_elastica/sigma - 1) < 0.02
# The relative disagreement must fall by more than the height does.
small = height/4
small_error = elastica_stress(small)/inferred_stress(
    small, half_width, thickness) - 1
assert abs(small_error) < abs(sigma_elastica/sigma - 1)/4


# Edge moment lost altogether: stress from quadrature over a given shape.
def stress_from_shape(slope, curvature):
    """Scaled slope and curvature of a buckle of the measured height."""
    load = (weight @ curvature**2)/(weight @ slope**2)/12
    stretch = (weight @ slope**2)/4
    return stress_unit*(load + stretch)


clamped_quadrature = stress_from_shape(
    -ratio*np.pi/2*np.sin(np.pi*x), -ratio*np.pi**2/2*np.cos(np.pi*x))
assert abs(clamped_quadrature/sigma - 1) < 1e-10
sigma_hinged = stress_from_shape(
    -ratio*np.pi/2*np.sin(np.pi*x/2),
    -ratio*np.pi**2/4*np.cos(np.pi*x/2))
# In-plane give: one extra thickness of released film on each side.
sigma_edge_give = sigma_c + (sigma - sigma_c)/(1 + thickness/half_width)


# Stability against disturbances periodic along the buckle.
def stiffness(q, amplitude, transverse, nf, ng):
    """Quadratic energy form without the axial-stress term."""
    f0, f1, f2, g0, g1 = basis(nf, ng)
    slope0 = (-amplitude*np.pi/2*np.sin(np.pi*x))[:, None]
    zero_f, zero_g = np.zeros_like(f0), np.zeros_like(g0)
    exx = np.hstack([slope0*f1, g1, zero_g])
    eyy = np.hstack([zero_f, zero_g, q*g0])
    shear = np.hstack([-q*slope0*f0, -q*g0, g1])
    K = (gram(exx, exx) + gram(eyy, eyy)
         + nu*(gram(exx, eyy) + gram(eyy, exx))
         + (1 - nu)/2*gram(shear, shear))
    bend = f2 - q*q*f0
    K[:nf, :nf] += gram(bend, bend)/12 - transverse*gram(f1, f1)
    return K, gram(f0, f0)


def axial_limit(q, amplitude, transverse, nf=20, ng=36):
    """Axial compression inside the buckle at which stiffness vanishes."""
    K, mass = stiffness(q, amplitude, transverse, nf, ng)
    reduced = K[:nf, :nf] - K[:nf, nf:] @ np.linalg.solve(
        K[nf:, nf:], K[nf:, :nf])
    reduced = (reduced + reduced.T)/2
    return 1/eigh(q*q*mass, reduced, eigvals_only=True)[-1]


# Test 3: flat clamped strip, from its transcendental edge condition.
q_test = 2.0


def edge_condition(beta):
    alpha = np.sqrt(beta**2 + 2*q_test**2)
    return alpha*np.tanh(alpha) + beta*np.tan(beta)


beta = brentq(edge_condition, np.pi/2 + 1e-6, np.pi)
strip_limit = ((beta**2 + q_test**2)/q_test)**2/12
assert abs(axial_limit(q_test, 0.0, 0.0)/strip_limit - 1) < 1e-6

# Test 4: quadratic form against differences of the full plate energy.
load_c = sigma_c/stress_unit
load_x, load_y = sigma/stress_unit, 7.0
nf, ng = 6, 6
f0, f1, f2, g0, g1 = basis(nf, ng)
coefficients = np.random.default_rng(3).normal(size=nf + 2*ng)
a, cu, cv = np.split(coefficients, [nf, nf + ng])
phase = 2*np.pi*np.arange(32)/32
cosine, sine = np.cos(phase)[None, :], np.sin(phase)[None, :]


def column(values):
    return values[:, None]


def full_energy(size):
    pre_x = (load_x - nu*load_y)/(1 - nu**2)
    pre_y = (load_y - nu*load_x)/(1 - nu**2)
    base_slope = -ratio*np.pi/2*np.sin(np.pi*x)
    base_u_x = (weight @ base_slope**2)/4 - base_slope**2/2
    w_x = column(base_slope) + size*column(f1 @ a)*cosine
    w_y = -size*q_test*column(f0 @ a)*sine
    u_x = column(base_u_x) + size*column(g1 @ cu)*cosine
    u_y = -size*q_test*column(g0 @ cu)*sine
    v_x = size*column(g1 @ cv)*sine
    v_y = size*q_test*column(g0 @ cv)*cosine
    exx = -pre_x + u_x + w_x**2/2
    eyy = -pre_y + v_y + w_y**2/2
    shear = u_y + v_x + w_x*w_y
    w_xx = (column(-ratio*np.pi**2/2*np.cos(np.pi*x))
            + size*column(f2 @ a)*cosine)
    w_yy = -size*q_test**2*column(f0 @ a)*cosine
    w_xy = -size*q_test*column(f1 @ a)*sine
    density = (exx**2 + eyy**2 + 2*nu*exx*eyy + (1-nu)/2*shear**2)/2
    density += (w_xx**2 + w_yy**2 + 2*nu*w_xx*w_yy
                + 2*(1 - nu)*w_xy**2)/24
    return weight @ density.mean(axis=1)


size = 1e-3
second_difference = (full_energy(size) + full_energy(-size)
                     - 2*full_energy(0.0))/size**2
K, mass = stiffness(q_test, ratio, load_c, nf, ng)
axial_inside = load_y - nu*(load_x - load_c)
K[:nf, :nf] -= axial_inside*q_test**2*mass
quadratic = coefficients @ K @ coefficients/2
assert abs(second_difference - quadratic) < 1e-4*abs(quadratic)

# Lowest axial limit for the example, with a basis-convergence test.
wave_numbers = np.arange(0.3, 12.01, 0.05)
limits = np.array([axial_limit(q, ratio, load_c) for q in wave_numbers])
best = int(np.argmin(limits))
assert 0 < best < len(limits) - 1
q_best = wave_numbers[best]
coarse = axial_limit(q_best, ratio, load_c, 14, 28)
assert abs(coarse/limits[best] - 1) < 1e-3
limit_inside = limits[best]*stress_unit
limit_attached = limit_inside + nu*(sigma - sigma_c)
period = 2*np.pi*half_width/q_best

# Surface stresses when the attached film is equal-biaxial.
axial_equal = sigma - nu*(sigma - sigma_c)
mises = []
for sign in (-1, 1):
    sx = -sigma_c + sign*bending
    sy = -axial_equal + sign*nu*bending
    mises.append(np.sqrt(sx**2 - sx*sy + sy**2))
modulus_rough = young_rough/(1 - nu**2)
thermal = modulus*(1 + nu)*mismatch_rough*heating


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Buckle height", height/micro, "um", 2)
show("Half-width", half_width/micro, "um", 2)
show("Film thickness", thickness/micro, "um", 2)
show("Plane-strain modulus", modulus/giga, "GPa")
show("Height / thickness", ratio, "(no unit)", 2)
show("Half-width / thickness", half_width/thickness, "(no unit)", 2)
show("Critical stress = transverse stress left in buckle", sigma_c/mega, "MPa", 2)
show("Stretching part of stress", (sigma - sigma_c)/mega, "MPa", 2)
show("INFERRED COMPRESSION", sigma/mega, "MPa", 2)
show("Inferred / critical stress", sigma/sigma_c, "(no unit)", 2)
show("Inferred stress / plane-strain modulus", 100*sigma/modulus, "%", 3)
show("Height / thickness from energy solution", peak, "(no unit)", 6)
show("Log sensitivity to height", sensitivity[0], "(no unit)", 3)
show("Log sensitivity to half-width", sensitivity[1], "(no unit)", 3)
show("Log sensitivity to thickness", sensitivity[2], "(no unit)", 3)
show("Largest slope", np.pi*height/(2*half_width), "(no unit)", 3)
show("Stress from elastica", sigma_elastica/mega, "MPa")
show("Elastica change", 100*(sigma_elastica/sigma - 1), "%", 2)
show("Stress if edges were hinged", sigma_hinged/mega, "MPa")
show("Hinged-edge change", 100*(sigma_hinged/sigma - 1), "%", 2)
show("Stress with one-thickness edge give", sigma_edge_give/mega, "MPa")
show("Edge-give change", 100*(sigma_edge_give/sigma - 1), "%", 2)
show("Rough Young modulus, vanadium", young_rough/giga, "GPa", 0)
show("Rough Poisson ratio, vanadium", nu, "(no unit)", 2)
show("Rough plane-strain modulus, vanadium", modulus_rough/giga, "GPa")
show("Stress with that modulus", sigma*modulus_rough/modulus/mega, "MPa")
show("Rough expansion mismatch", mismatch_rough*1e6, "1e-6/K")
show("Temperature change", heating, "K", 0)
show("Thermal stress change, example modulus", thermal/mega, "MPa")
show("Surface bending stress, example modulus", bending/mega, "MPa")
show("Axial compression in buckle, equal-biaxial", axial_equal/mega, "MPa")
show("Largest von Mises stress in buckle", max(mises)/mega, "MPa")
show("Von Mises stress in flat equal-biaxial film", sigma/mega, "MPa")
show("Axial limit inside straight buckle", limit_inside/mega, "MPa")
show("Axial limit in attached film", limit_attached/mega, "MPa")
show("Axial limit / inferred stress", limit_attached/sigma, "(no unit)", 3)
show("Period of first waviness", period/micro, "um")
print("OK")
```

Printed output:

```
Buckle height: 1.00 um
Half-width: 10.00 um
Film thickness: 0.20 um
Plane-strain modulus: 140.0 GPa
Height / thickness: 5.00 (no unit)
Half-width / thickness: 50.00 (no unit)
Critical stress = transverse stress left in buckle: 46.06 MPa
Stretching part of stress: 863.59 MPa
INFERRED COMPRESSION: 909.65 MPa
Inferred / critical stress: 19.75 (no unit)
Inferred stress / plane-strain modulus: 0.650 %
Height / thickness from energy solution: 5.000000 (no unit)
Log sensitivity to height: 1.899 (no unit)
Log sensitivity to half-width: -2.000 (no unit)
Log sensitivity to thickness: 0.101 (no unit)
Largest slope: 0.157 (no unit)
Stress from elastica: 907.2 MPa
Elastica change: -0.26 %
Stress if edges were hinged: 875.1 MPa
Hinged-edge change: -3.80 %
Stress with one-thickness edge give: 892.7 MPa
Edge-give change: -1.86 %
Rough Young modulus, vanadium: 130 GPa
Rough Poisson ratio, vanadium: 0.36 (no unit)
Rough plane-strain modulus, vanadium: 149.4 GPa
Stress with that modulus: 970.4 MPa
Rough expansion mismatch: 6.0 1e-6/K
Temperature change: 100 K
Thermal stress change, example modulus: 114.2 MPa
Surface bending stress, example modulus: 690.9 MPa
Axial compression in buckle, equal-biaxial: 598.8 MPa
Largest von Mises stress in buckle: 874.1 MPa
Von Mises stress in flat equal-biaxial film: 909.6 MPa
Axial limit inside straight buckle: 255.1 MPa
Axial limit in attached film: 566.0 MPa
Axial limit / inferred stress: 0.622 (no unit)
Period of first waviness: 20.3 um
OK
```
